# Choosing the smearing width for a k-point mesh in a metal: test program

```python
# Optimal smearing width for Brillouin-zone sums (Hartree units, lattice constant 1, spinless).
# Chain e(k) = -2 t cos k, quarter filling kF = pi/4, fixed mu, L-point mesh, width s (sigma).
# v Fermi velocity, c = pi/v, X = c s L, theta = L kF, g(e) density of states.
# Claim: bias ~ s^p, sampling error ~ L^-q X^(p/2) exp(-X); q = 2, 1, 0 for grand potential
# Om, number N, DOS g in 1D, plus (d-1)/2 for a curved Fermi surface.
# p > q: X* ~ (p-q) ln L, error ~ (ln L/L)^p.  p = q (Fermi-Dirac Om): X* independent of L.
# Om4 = Om + s S/2 is the p = 4 scheme. Gaussian smearing: u = s L/v, u*^2 = 4 ln 2L.
import numpy as np, sympy as sp
from scipy.special import expit, erfc, lambertw
from scipy.optimize import brentq, minimize_scalar
from scipy.constants import physical_constants
EV = physical_constants['Hartree energy in eV'][0]
pi = np.pi
t, kF = 0.1, pi/4
mu, v = -2*t*np.cos(kF), 2*t*np.sin(kF)
c = pi/v
e = sp.symbols('e')
dos = 1/(sp.pi*sp.sqrt(4*sp.Rational(1, 10)**2 - e**2))
g0, g1, g2 = [float(sp.diff(dos, e, n).subs(e, mu)) if n else float(dos.subs(e, mu)) for n in range(3)]
assert np.allclose([g0, g1, g2], [1/(pi*v), -1/(pi*v**2), 4/(pi*v**3)], rtol=1e-10)
N0, Om0 = kF/pi, (-4*t*np.sin(kF) - 2*mu*kF)/(2*pi)
print(f"t = {t} Ha, kF = {kF:.6f}, mu = {mu:.6f} Ha, v = {v:.6f} Ha, c = {c:.4f} 1/Ha")
print(f"g = {g0:.5f} 1/Ha, g' = {g1:.4f} 1/Ha^2, g'' = {g2:.3f} 1/Ha^3")
print(f"N(0) = {N0:.4f} per cell, Om(0) = {Om0:.8f} Ha")

def xs(L, s, m=mu, phi=0.0):
    return (-2*t*np.cos((2*pi*np.arange(L) + phi)/L) - m)/s
def w(x): return expit(x)*expit(-x)
def Num(L, s, m=mu): return expit(-xs(L, s, m)).mean()
def Om(L, s, m=mu, phi=0.0):
    x = xs(L, s, m, phi); return s*(np.minimum(x, 0) - np.log1p(np.exp(-abs(x)))).mean()
def Ent(L, s):
    a = abs(xs(L, s)); return (np.log1p(np.exp(-a)) + a*expit(-a)).mean()
def Om4(L, s): return Om(L, s) + s*Ent(L, s)/2
def Dos(L, s): return w(xs(L, s)).mean()/s
def NumG(L, s): return erfc(xs(L, s)).mean()/2
def dNum(L, s): x = xs(L, s); return (x*w(x)).mean()
def dDos(L, s): x = xs(L, s); return (w(x)*(x*np.tanh(x/2) - 1)).mean()
def dOm4(L, s): x = xs(L, s); return (x*x*w(x)).mean() - Ent(L, s)
def dNumG(L, s): x = xs(L, s); return (x*np.exp(-x*x)).mean()
def xsinh(X, m=1): return 2*X*np.exp(-m*X)/(1 - np.exp(-2*m*X))
def close(a, b, tol): assert abs(a/b - 1) < tol, (a, b, tol)

# constant-prefactor model a = b = c = 1: Lambert form against direct minimization
for p in (2, 4):
    out = []
    for L in (1e2, 1e4, 1e6):
        XW = (p-1)*lambertw(L/(p-1)*(L/p)**(1/(p-1))).real
        Xd = minimize_scalar(lambda X: np.log((X/L)**p + np.exp(-X)), bounds=(1e-3, 200),
                             method='bounded', options={'xatol': 1e-10}).x
        close(Xd, XW, 1e-5); out.append(XW/np.log(L))
    print(f"model a=b=c=1, p={p}: X*/ln L at L=1e2,1e4,1e6:", *[f"{y:.3f}" for y in out])

# bias coefficients on a converged mesh; tolerance = next Sommerfeld order
s, Lf = 1e-3, 2**15
aO, aN, aD, a4, aG = -pi**2/6*g0, pi**2/6*g1, pi**2/6*g2, 7*pi**4/360*g2, g1/4
print(f"bias check at sigma = {s} Ha (mesh value / sigma^p, formula):")
for nm, val, a, p, un in (("Om", Om(Lf, s)-Om0, aO, 2, "1/Ha"), ("N", Num(Lf, s)-N0, aN, 2, "1/Ha^2"),
        ("g", Dos(Lf, s)-g0, aD, 2, "1/Ha^3"), ("Om4", Om4(Lf, s)-Om0, a4, 4, "1/Ha^3"),
        ("N Gauss", NumG(Lf, s)-N0, aG, 2, "1/Ha^2")):
    close(val/s**p, a, 1e-2)
    print(f"  {nm}: {val/s**p:.4f}, {a:.4f} {un}")

# exact Matsubara form of the sampling error
def lam(s):
    z = mu + 1j*pi*s*(2*np.arange(400) + 1); r = np.sqrt(z*z - 4*t*t)
    l1, l2 = (-z + r)/(2*t), (-z - r)/(2*t)
    return np.where(abs(l1) < 1, l1, l2)
s = 4e-3; l = lam(s)
for L in (30, 33):
    dO = -4*s/L*np.log(1 - l**L).sum().real
    dN = 2*s*(2*l**L/((1 - l**L)*t*(l - 1/l))).sum().real
    close(Om(L, s) - Om(8192, s), dO, 1e-8); close(Num(L, s) - Num(8192, s), dN, 1e-8)
    print(f"L={L}, sigma={s} Ha: dOm = {dO:.6e} Ha, dN = {dN:.6e} (mesh = Matsubara)")
close(-np.log(abs(lam(1e-3)[0])), c*1e-3, 1e-3)
print(f"decay rate at sigma={s} Ha: -ln|lambda0| = {-np.log(abs(l[0])):.5f}, c sigma = {c*s:.5f}")

# linearized sampling formulas at generic and extremal phases
m = np.arange(1, 201)
for L in (2001, 2046, 2048):
    X = 2.0; s = X/(c*L); th = L*kF
    assert abs((Num(L, s)-Num(20*L, s))*pi*L/2 - (np.sin(m*th)*xsinh(X, m)).sum()) < 3e-3
    assert abs((Om(L, s)-Om(20*L, s))*pi*L*L/(2*v) - (np.cos(m*th)*xsinh(X, m)/m).sum()) < 3e-3

# local minima of |error| on the true mesh sums against the asymptotic balance equations
cases = (
 ("N", 1, (102, 1022, 10238, 102398), lambda L, s: N0 - Num(L, s), dNum, 0.05, "",
  lambda X, L: X - np.log(12*L*(1 - 1/X)),
  lambda X, L: 4*X*np.exp(-X)/(pi*L) + X*X/(6*pi*L*L)),
 ("g", 2, (512, 4096), lambda L, s: Dos(L, s) - g0, dDos, 0.05, " 1/Ha",
  lambda X, L: X - np.log(3*L*L*(1 - 1/X)),
  lambda X, L: (4*X*np.exp(-X) + 2*X*X/(3*L*L))/(pi*v)),
 ("Om4", 2, (512, 4096), lambda L, s: Om4(L, s) - Om0, dOm4, 0.2, " Ha",
  lambda X, L: X - np.log(45/7*L*L*(X*X - X - 1)/X**3),
  lambda X, L: v/(pi*L*L)*(2*(X + X*X)*np.exp(-X) + 7*X**4/(90*L*L))))
best = {}
for nm, pq, Ls, err, der, stol, un, eq, Ef in cases:
    print(f"{nm}: L, X* mesh, X* formula, sigma* (Ha), |error| mesh, formula{un}")
    for L in Ls:
        Xp = brentq(eq, 3, 60, args=(L,))
        Xd = brentq(lambda X: der(L, X/(c*L)), 0.6*Xp, 1.4*Xp, xtol=1e-10)
        E = err(L, Xd/(c*L)); ph = Xp**4/L**2   # squared pole-phase shift, up to a factor
        assert abs(Xd - Xp) < ph + 1e-3
        close(E, Ef(Xp, L), 0.25*ph + 1e-3)
        assert 0 < E < min(err(L, (Xd-1)/(c*L)), err(L, (Xd+1)/(c*L)))
        best[nm, L] = (Xd, E)
        print(f"  {L} {Xd:.3f} {Xp:.3f} {Xd/(c*L):.4e} {E:.4e} {Ef(Xp, L):.4e}")
    sl = (best[nm, Ls[-1]][0] - best[nm, Ls[-2]][0])/np.log(Ls[-1]/Ls[-2])
    assert abs(sl - pq) < stol   # the ln ln L term lowers the slope for p = 4
    print(f"  slope dX*/dlnL (last two L) = {sl:.3f}, p-q = {pq}")

L = 102; X, E = best["N", L]; s = X/(c*L)
bias, samp = Num(8192, s) - N0, Num(L, s) - Num(8192, s)
raw = (xs(L, 1.0) < 0).mean() - N0
close(raw, -1/(2*L), 1e-9); assert E < abs(raw)
print(f"example L={L}: sigma* = {s:.4e} Ha = {s*EV:.4f} eV, ln L = {np.log(L):.3f}")
print(f"  N bias = {bias:.4e}, sampling = {samp:.4e}, total = {-E:.4e}")
print(f"  unsmeared N error = {raw:.4e}, gain = {abs(raw)/E:.1f}")

# Fermi-Dirac grand potential: minimax X0 does not grow with L
def Phi(th, X): return -X*X/6 + 2*(np.cos(m*th)*xsinh(X, m)/m).sum()
X0 = brentq(lambda X: Phi(0, X) + Phi(pi, X), 0.5, 2.5)
assert max(abs(Phi(th, X0)) for th in np.linspace(0, pi, 201)) < Phi(0, X0) + 1e-9
print(f"Om: X0 = {X0:.5f}, Phi(0,X0) = {Phi(0, X0):.5f}")
for L in (64, 512, 4096):
    sc = pi*L*L/v
    Xd = brentq(lambda X: Om(L, X/(c*L)) + Om(L, X/(c*L), phi=pi) - 2*Om0, 0.5, 2.5)
    E = Om(L, Xd/(c*L)) - Om0
    close(Xd, X0, 1e-3); close(E*sc, Phi(0, X0), 1e-3)
    neg = [Om0 - Om(L, X/(c*L), phi=pi) for X in (0.2, 1, 2, 4, 8)]
    assert neg[0] > 0 and np.all(np.diff(neg) > 0)
    print(f"  L={L}: X0 mesh = {Xd:.5f}, sigma = {Xd/(c*L):.4e} Ha, error = {E:.4e} Ha")
close((Om(L, 1e-9) - Om0)*sc, pi**2/3, 1e-3); close(neg[0]*sc, pi**2/6, 1e-3)
print(f"  scaled errors at negligible smearing: {(Om(L, 1e-12)-Om0)*sc:.4f} (theta=0), {-neg[0]*sc:.4f} (theta=pi)")

# fixed particle number
L, X = 1022, 5.0; s = X/(c*L); Nt = Num(8*L, s)
mL = brentq(lambda y: Num(L, s, y) - Nt, mu - 1e-3, mu + 1e-3, xtol=1e-16)
dF = Om(L, s, mL) - Om(8*L, s) + (mL - mu)*Nt
pred = Om(L, s) - Om(8*L, s) + (Num(L, s) - Nt)**2/(2*g0)
close(dF, pred, 3e-2)
print(f"fixed N, L={L}, X={X}: dF = {dF:.4e} Ha, dOm + dN^2/2g = {pred:.4e} Ha")

# Gaussian smearing
print("Gauss N: L, u* mesh, sqrt(4 ln 2L), sigma* (Ha), |error| mesh, formula")
for L in (10238, 102398):
    up = np.sqrt(4*np.log(2*L))
    ud = brentq(lambda u: dNumG(L, u*v/L), 0.6*up, 1.4*up, xtol=1e-10)
    E, Ep = N0 - NumG(L, ud*v/L), (1 + np.log(2*L))/(pi*L*L)
    close(ud, up, 1e-3); close(E, Ep, 1e-3); assert E < best["N", L][1]
    print(f"  {L} {ud:.4f} {up:.4f} {ud*v/L:.4e} {E:.4e} {Ep:.4e}")

# square lattice, convex pocket crossing the kx axis at kF: stationary phase, q = 3/2
mu2 = -2*t*(1 + np.cos(kF)); kd = np.arccos(-mu2/(4*t))
vd, kap, kapd = 2*np.sqrt(2)*t*np.sin(kd), 1/np.sin(kF), 1/(np.sqrt(2)*np.tan(kd))
def Num2(L, s):
    a = -2*t*np.cos(2*pi*np.arange(L)/L)
    return expit((mu2 - a[:, None] - a[None, :])/s).mean()
def coef(n, phase, vel, kappa, s):
    return np.sin(phase - pi/4)*np.sqrt(2*pi/(n*kappa))/(2*pi**2*n)*xsinh(pi*s*n/vel)
print(f"2D: mu = {mu2:.5f} Ha, axis curvature = {kap:.4f}, diagonal k = {kd:.4f}, "
      f"v = {vd:.4f} Ha, curvature = {kapd:.4f}")
for L in (403, 803):
    X = 6.0; s = X/(c*L)
    d = Num2(L, s) - Num2(3*L, s)
    f = 4*(coef(L, L*kF, v, kap, s) + coef(2*L, 2*L*kF, v, kap, s)
           + coef(np.sqrt(2)*L, 2*L*kd, vd, kapd, s))
    close(d, f, 3e-2)
    print(f"  L={L}, X={X}: dN mesh = {d:.4e}, formula = {f:.4e}, dN L^1.5 = {d*L**1.5:.4f}")
print("ALL CHECKS PASSED")
```

It prints:

```
t = 0.1 Ha, kF = 0.785398, mu = -0.141421 Ha, v = 0.141421 Ha, c = 22.2144 1/Ha
g = 2.25079 1/Ha, g' = -15.9155 1/Ha^2, g'' = 450.158 1/Ha^3
N(0) = 0.2500 per cell, Om(0) = -0.00966048 Ha
model a=b=c=1, p=2: X*/ln L at L=1e2,1e4,1e6: 1.439 1.631 1.720
model a=b=c=1, p=4: X*/ln L at L=1e2,1e4,1e6: 2.193 2.792 3.085
bias check at sigma = 0.001 Ha (mesh value / sigma^p, formula):
  Om: -3.7033, -3.7024 1/Ha
  N: -26.2163, -26.1799 1/Ha^2
  g: 742.6713, 740.4805 1/Ha^3
  Om4: 857.2050, 852.6291 1/Ha^3
  N Gauss: -3.9795, -3.9789 1/Ha^2
L=30, sigma=0.004 Ha: dOm = 3.269698e-06 Ha, dN = -7.960704e-03 (mesh = Matsubara)
L=33, sigma=0.004 Ha: dOm = 1.578764e-05 Ha, dN = 4.801490e-03 (mesh = Matsubara)
decay rate at sigma=0.004 Ha: -ln|lambda0| = 0.08840, c sigma = 0.08886
N: L, X* mesh, X* formula, sigma* (Ha), |error| mesh, formula
  102 6.931 6.955 3.0587e-03 3.3288e-04 3.2947e-04
  1022 9.300 9.301 4.0964e-04 5.4531e-06 5.4523e-06
  10238 11.629 11.629 5.1131e-05 8.1324e-08 8.1324e-08
  102398 13.947 13.947 6.1314e-06 1.1362e-09 1.1362e-09
  slope dX*/dlnL (last two L) = 1.007, p-q = 1
g: L, X* mesh, X* formula, sigma* (Ha), |error| mesh, formula 1/Ha
  512 13.488 13.498 1.1859e-03 1.2136e-03 1.2098e-03
  4096 17.675 17.676 1.9426e-04 3.1298e-05 3.1295e-05
  slope dX*/dlnL (last two L) = 2.014, p-q = 2
Om4: L, X* mesh, X* formula, sigma* (Ha), |error| mesh, formula Ha
  512 11.766 11.775 1.0344e-03 1.3814e-09 1.3770e-09
  4096 15.674 15.674 1.7226e-04 9.6949e-13 9.6942e-13
  slope dX*/dlnL (last two L) = 1.879, p-q = 2
example L=102: sigma* = 3.0587e-03 Ha = 0.0832 eV, ln L = 4.625
  N bias = -2.4825e-04, sampling = -8.4631e-05, total = -3.3288e-04
  unsmeared N error = -4.9020e-03, gain = 14.7
Om: X0 = 1.18574, Phi(0,X0) = 1.64609
  L=64: X0 mesh = 1.18577, sigma = 8.3403e-04 Ha, error = 1.8096e-05 Ha
  L=512: X0 mesh = 1.18574, sigma = 1.0425e-04 Ha, error = 2.8267e-07 Ha
  L=4096: X0 mesh = 1.18574, sigma = 1.3031e-05 Ha, error = 4.4167e-09 Ha
  scaled errors at negligible smearing: 3.2899 (theta=0), -1.6449 (theta=pi)
fixed N, L=1022, X=5.0: dF = 4.4114e-10 Ha, dOm + dN^2/2g = 4.4295e-10 Ha
Gauss N: L, u* mesh, sqrt(4 ln 2L), sigma* (Ha), |error| mesh, formula
  10238 6.3014 6.3014 8.7044e-05 3.3183e-08 3.3183e-08
  102398 6.9942 6.9942 9.6597e-06 4.0162e-10 4.0162e-10
2D: mu = -0.34142 Ha, axis curvature = 1.4142, diagonal k = 0.5480, v = 0.1474 Ha, curvature = 1.1584
  L=403, X=6.0: dN mesh = 1.7183e-06, formula = 1.7150e-06, dN L^1.5 = 0.0139
  L=803, X=6.0: dN mesh = 5.4236e-07, formula = 5.4053e-07, dN L^1.5 = 0.0123
ALL CHECKS PASSED
```
